# Special quasirandom SiGe cells by swaps, and their sensitivity to weights

When a random SiGe alloy is represented by a periodic cell in an electronic-structure calculation, someone must decide which arrangement of atoms will stand for it. A 64-atom cell holds one arrangement, and the computed strain or band gap belongs to that arrangement. A special quasirandom structure is a periodic cell whose short-range correlations are brought close to those of a random alloy. A search that minimizes a sum of the different correlation errors needs a weight for each. The decision is therefore double: which cell to use, and whether other weights would have selected a different one.

## A ring that can be solved by hand

Take a ring of eight sites, numbered 0 to 7, with four atoms of each kind. Put $\sigma_i=+1$ on one kind and $\sigma_i=-1$ on the other. In an infinite random alloy of this composition the occupations are independent with mean zero, so the mean product over any set of distinct sites is zero. That is the target.

Fit three averages: $P_1$ over nearest neighbours, $P_2$ over second neighbours, and $Q$ over four consecutive sites. Minimize

$$O=|P_1|+|P_2|+\lambda|Q|,\qquad \lambda\ge0 .$$

Start with the minus atoms on sites 0, 1, 2, 3, that is, $----++++$. Six of the eight neighbour products are $+1$ and two are $-1$, so $P_1=4/8=1/2$. The second-neighbour products cancel, and so do the eight four-site products. Hence $P_2=Q=0$ and $O=1/2$.

Now exchange the atoms on sites 3 and 4. The composition is unchanged. A product changes sign if its cluster contains one of the two sites; if it contains both, the two sign changes cancel.

- For $P_1$, the affected pairs are (2,3) and (4,5), both with product $+1$. Their sum falls from 2 to $-2$, so the total falls from 4 to 0 and $P_1=0$.
- For $P_2$, the affected pairs (1,3), (2,4), (3,5), (4,6) have products $+,-,-,+$. Their sum is zero before and after.
- For $Q$, the affected groups are 0–3 and 4–7, both with product $+1$. The total falls from 0 to $-4$, so $Q=-1/2$.

The swap has repaired the pairs and damaged the four-site correlation. Could another arrangement satisfy everything? Let $n_1$ and $n_2$ count pairs of minus atoms at separations one and two. Write $\sigma=1-2p$, with $p=1$ on a minus atom. Since $\sigma_i\sigma_j=1-2p_i-2p_j+4p_ip_j$ and the mean of $p$ is $1/2$,

$$P_r=1-2+\frac{4n_r}{8}=\frac{n_r-2}{2}.$$

Perfect pairs need $n_1=n_2=2$. Describe the arrangement by the four gaps between successive minus atoms, which add to 8. The condition $n_1=2$ means that two gaps equal 1, so the other two are 2 and 4, or 3 and 3. A separation of two arises from a gap of 2 or from two adjacent gaps of 1. Two such separations therefore require gaps 2 and 4 with the two unit gaps adjacent. Up to a rotation of the ring, this is the arrangement just found or its mirror image, and it has $|Q|=1/2$.

If the pairs are not perfect, at least one pair error is $1/2$ or more, because $n_r$ is an integer. Thus

$$O_{\min}=\min\left(\frac{\lambda}{2},\frac12\right),$$

and both values are attained by the two arrangements above. Below $\lambda=1$ the perfect pairs win; above it the perfect four-site average wins. Within each range, the set of best arrangements does not depend on the weight. The minimum grows with $\lambda$ below 1 and stays at $1/2$ above it.

## The SiGe cell and its objective

The same reasoning applies to diamond-lattice Si$_{0.75}$Ge$_{0.25}$. Use a cubic periodic cell of $2\times2\times2$ conventional cells, with $N=64$ sites and 16 Ge atoms. Put $\sigma=+1$ on Si and $-1$ on Ge. With Ge fraction $x=1/4$, the mean is $m=1-2x=1/2$.

For a cluster type $f$ with $k$ sites, let $\Pi_f$ be the average product over all such clusters in the cell. Independence gives the infinite random-alloy target $m^k$: 0.25 for pairs, 0.125 for triplets and 0.0625 for four sites. The fitted types are:

- pair shells 1 to 4;
- the chain $C$: two neighbours of an atom and that atom, their centre;
- the triangle $T$: three neighbours of one atom;
- the star $S$: an atom and three of its neighbours;
- the tetrahedron $\mathcal Q$: the four neighbours of one atom.

With error $\epsilon_f=\Pi_f-m^k$, the dimensionless objective is

$$O=\sum_f w_f|\epsilon_f|,\qquad w_f\ge0 .$$

A cell drawn at random with 16 Ge atoms does not have the target as its mean. Since $\sum_i\sigma_i=Nm$, squaring gives $N^2m^2=N+\sum_{i\ne j}\sigma_i\sigma_j$. The average over different sites is therefore

$$\frac{N^2m^2-N}{N(N-1)}=\frac{Nm^2-1}{N-1}=\frac{15}{63}=0.238,$$

not 0.25. This sum rule holds for every arrangement, so a cell cannot match all pair separations. Summed over the 63 other sites, the pair errors equal $(Nm^2-1)-(N-1)m^2=-(1-m^2)=-0.75$. Matching the near shells moves this deficit to more distant ones.

## The swap algorithm

1. Place 16 Ge atoms at random and store every cluster product, together with the sum $S_f$ for each type.
2. Choose one Ge and one Si atom and exchange them. Only clusters containing exactly one of the two sites change sign, so
$$\Delta S_f=-2\sum_{c}\prod_{i\in c}\sigma_i ,$$
where the sum runs over those clusters and uses the old products.
3. Compute the new $O$. Accept the swap if $\Delta O\le0$; otherwise accept it with probability $e^{-\Delta O/\tau}$.
4. Lower $\tau$ gradually, keep the best arrangement, and restart from a new random one if necessary.

The parameter $\tau$ controls the search and is not a physical temperature. For the results below it fell geometrically from 0.03 to 0.004 times the mean weight during at most 10,000 trial swaps per start.

Swaps can reach every arrangement of this composition. If two arrangements differ, as many sites hold Ge in the first alone as in the second alone. Pair these sites and exchange each pair; at most 16 swaps are needed.

Annealing by itself does not show that its best value is the minimum. The ring suggests how to obtain a certificate: count the all-Ge clusters.

## Why all eight targets cannot be met

Let $p=(1-\sigma)/2$, which is 1 on Ge. Expanding $\prod(1-2p_i)$ gives a factor $-2$ for each Ge site in a subcluster: $+4$ for Ge pairs, $-8$ for triplets and $+16$ for four sites. The constant and single-site terms are fixed by composition and cancel against the same terms in $(1-2x)^k$. The errors therefore depend on deviations of Ge-cluster counts from their random values.

The cell has $64\times4/2=128$ bonds, $64\times12/2=384$ second-neighbour pairs, $64\times6=384$ chains, $64\times4=256$ triangles and 64 tetrahedra. Multiplying by the appropriate power of $x$ gives the random counts of all-Ge clusters:

$$n_1=8,\quad n_2=24,\quad n_C=6,\quad n_T=4,\quad n_{\mathcal Q}=\tfrac14 .$$

The last is not an integer, and this is the source of the conflict. Write $\Delta n$ for a deviation from these values. For the second shell,

$$\epsilon_2=\frac{4\Delta n_2}{384}=\frac{\Delta n_2}{96}.$$

Each bond lies in six chains: either end can be the centre, with three choices for the third atom. Each second-neighbour pair has one common neighbour and lies in one chain. Hence

$$\epsilon_C=\frac{4(6\Delta n_1+\Delta n_2)-8\Delta n_C}{384}
=\frac{6\Delta n_1+\Delta n_2-2\Delta n_C}{96}.$$

Each second-neighbour pair lies in two triangles, since two other neighbours of the common centre can complete it. Thus

$$\epsilon_T=\frac{8\Delta n_2-8\Delta n_T}{256}=\frac{\Delta n_2-\Delta n_T}{32}.$$

Each such pair and each triangle lies in one tetrahedron, so

$$\epsilon_{\mathcal Q}=\frac{4\Delta n_2-8\Delta n_T+16(n_{\mathcal Q}-\frac14)}{64}
=\frac{\Delta n_2-2\Delta n_T+4n_{\mathcal Q}-1}{16}.$$

Now use parity.

- If $\Delta n_2$ is even, the numerator of $\epsilon_{\mathcal Q}$ is odd and cannot vanish. Therefore $|\epsilon_{\mathcal Q}|\ge1/16$ and $O\ge w_{\mathcal Q}/16$.
- If $\Delta n_2$ is odd, the numerators of $\epsilon_2$ and $\epsilon_C$ are both odd. Each error is at least $1/96$ in magnitude, and $O\ge(w_2+w_C)/96$.

Every arrangement belongs to one of these classes, so $O$ cannot be below the smaller bound. The swap search found cells that attain both. Their Ge coordinates are listed as three digits $xyz$ in units of $a/4$, where $a$ is the conventional lattice constant. The lattice sites are those with three even coordinates whose sum is divisible by four, and the same points shifted by $(1,1,1)$.

Odd cell:

`004 026 062 115 133 151 155 224 264 353 371 404 426 511 717 757`

Even cell:

`155 202 206 242 246 331 357 375 404 426 466 511 533 537 717 735`

The odd cell has $\epsilon_2=\epsilon_C=-0.0104$, which is $-1/96$, and its other six fitted errors vanish. The even cell has $\epsilon_{\mathcal Q}=-0.0625=-1/16$, and its other seven vanish. Consequently, for this cell, composition and list of clusters,

$$\boxed{O_{\min}=\min\left[\frac{w_{\mathcal Q}}{16},\frac{w_2+w_C}{96}\right]}$$

for all nonnegative weights.

## Reading the sensitivity to weights

The two branches are equal when $6w_{\mathcal Q}=w_2+w_C$. If $6w_{\mathcal Q}$ is smaller, every minimizer is even; if it is larger, every minimizer is odd. The other five weights do not affect this choice.

With unit pair weights and a common many-body weight $\lambda$, equality gives $6\lambda=1+\lambda$, hence $\lambda=0.2$. Three cases show the arithmetic:

- For $\lambda=0.1$, the even value is $0.1/16=0.00625$ and the odd value is $1.1/96=0.0115$. The even class wins.
- For $\lambda=0.3$, the values are 0.0188 and 0.0135. The odd class wins.
- For $\lambda=1$, they are 0.0625 and 0.0208. The odd class wins again.

Annealing reached the predicted minimum in these cases, for $\lambda=3$, for pairs alone, and for pair weights 4, 2, 1, 0.5 with many-body weight 0.25. Three cells were made for each of the six sets. The 18 cells took 24,803 trial swaps in total, about 1,400 per cell. The known bound served as the stopping criterion.

Zero many-body weights show what pair fitting leaves open. The first such cell has no error in pair shells 1 to 4, but its triangle, star and tetrahedron errors are each $-0.0625$. It has $O=0$ because the objective ignores them.

The neighbour environments make the difference visible. In a random alloy, the number of Ge atoms among four neighbours is binomial. The expected numbers of sites with 0, 1, 2, 3 and 4 Ge neighbours are 20.25, 27, 13.5, 3 and 0.25. The odd cell has 20, 27, 14, 3, 0; the even cell has 20, 28, 12, 4, 0; the pair-only cell has 19, 30, 12, 2, 1.

These histograms also give the number of second-neighbour Ge pairs. A site with $q$ Ge neighbours contributes $q(q-1)/2$ second-neighbour Ge pairs. The odd cell has $14+3\times3=23$, one below the target of 24. The even cell has $12+3\times4=24$.

The form of the objective matters too. If squared errors replace absolute values, the same parity argument and the same two cells give

$$\min\sum_fw_f\epsilon_f^2=\min\left[\frac{w_{\mathcal Q}}{256},\frac{w_2+w_C}{9216}\right].$$

The boundary moves to $36w_{\mathcal Q}=w_2+w_C$. For unit pair weights this is $\lambda=1/35$. A quoted weight therefore has meaning only together with the error norm.

The obstruction depends on size and composition. At $x=1/4$ the target number of all-Ge tetrahedra is $N/256$, which becomes an integer in a 256-site cell. At $x=1/2$ in the 64-site cell it is $64/16=4$. This parity argument then no longer forbids a perfect fit, though it does not show that one exists.

A smaller cell can be much worse. Enumerating all 134,596 arrangements of six Ge atoms in a 24-site cell of $3\times2\times2$ primitive cells gives a minimum of 0.292 for equal unit weights, against 0.0208 for 64 sites. In that cell pair shells 2 to 4 fold onto only 9, 7 and 2 distinct partners, instead of 12, 12 and 6.

## A property that was not fitted

Strain energy provides a test on a quantity that was not fitted. In the simple model below it responds to pair correlations only, so it cannot test the triplet and four-site errors directly. Consider a harmonic bond network held at the mean lattice constant. The algebra is in atomic units; numerical values are in eV and angstrom. Let $\eta_i=\sigma_i-m$, let $d_0$ be the mean bond length, and let $\delta$ be the Ge–Ge minus Si–Si natural bond length. Linear interpolation gives

$$d_{ij}=d_0+e_{ij},\qquad e_{ij}=-\frac{\delta}{4}(\eta_i+\eta_j).$$

Changing both atoms from Si to Ge lowers $\eta_i+\eta_j$ by 4 and lengthens the bond by $\delta$, as required.

Let $\mathbf u_i$ be the displacements and $\hat{\mathbf h}_{ij}$ the ideal bond directions. Each bond contributes $\frac12k_s[\hat{\mathbf h}_{ij}\cdot(\mathbf u_j-\mathbf u_i)-e_{ij}]^2$. For two bonds meeting at $i$, the natural scalar product is $-d_{ij}d_{ik}/3$. Its mismatch, divided by $d_0$ and taken to first order, is

$$g=\hat{\mathbf h}_{ij}\cdot(\mathbf u_k-\mathbf u_i)+\hat{\mathbf h}_{ik}\cdot(\mathbf u_j-\mathbf u_i)+\frac{e_{ij}+e_{ik}}3 ,$$

and contributes $\frac12k_bg^2$. Minimizing this quadratic energy makes $\mathbf u$ linear in $\eta$, so $E=\sum_{ij}\eta_iM_{ij}\eta_j$. In this model the strain energy depends on pair correlations alone, including distant pairs.

The random average can be found without sampling. At fixed composition $\langle\eta_i^2\rangle=1-m^2$. Because $\sum_i\eta_i=0$, different sites have $\langle\eta_i\eta_j\rangle=-(1-m^2)/(N-1)$. With $s=\sum_{ij}M_{ij}$,

$$\frac{\langle E\rangle}{N}=\frac{1-m^2}{N-1}\left(\operatorname{tr}M-\frac sN\right).$$

Now take one unit impurity minus its cell average, $\eta_i^0=\delta_{i0}-1/N$. All sites are equivalent, so $E(\eta^0)=(\operatorname{tr}M-s/N)/N$, and

$$\frac{\langle E\rangle}{N}=(1-m^2)\frac{N}{N-1}E(\eta^0).$$

One linear solve per cell size is enough.

The round model parameters are $a=5.5$ Å, $\delta=0.10$ Å, $k_s=9.0$ eV/Å$^2$ and $k_b=0.6$ eV/Å$^2$. The random mean is 0.00315, 0.00319 and 0.00320 eV per atom for 64, 216 and 512 sites. The last value, $1.18\times10^{-4}$ hartree, is the reference below. It still carries a finite-size error: the change from 64 to 512 sites is 0.00005 eV, and much larger cells converge to 0.00322 eV, about 0.00001 eV above the reference.

Among 3,000 random 64-site cells, the rms deviation from this reference is 0.00049 eV per atom, or 15%. For the six weight sets, the rms deviation over three fitted cells ranges from 0.00004 to 0.00018 eV, or about 1% to 6%. Fitting has reduced the scatter in this model.

The figures do not rank the weights. The sets $\lambda=0.3$, 1 and 3 all give odd cells, yet their deviations are 0.00004, 0.00007 and 0.00018 eV. For these positive weights, the optimum requires $\epsilon_T=\epsilon_{\mathcal Q}=0$ with $|\Delta n_2|=1$. The first condition gives $\Delta n_T=\Delta n_2$; the second then gives $\Delta n_2=4n_{\mathcal Q}-1$, so $\Delta n_2=-1$. The three sets therefore have identical correlations in pair shells 1 to 4. By crystal symmetry each of these shells has one value of $M_{ij}$, so the energy differences come from more distant pairs.

In practice, choose the class according to whether the tetrahedron error or the small pair and chain errors matter more for the target property. The strain model says little about this choice. It has no direct dependence on many-body correlations, and the second-shell difference of $1/96$ has a small effect. Averaged over more than a hundred optimal cells of each class, the mean energies differ by only about 0.00001 eV per atom, against a scatter of about 0.0001 eV within each class. Both means lie 0.00004 to 0.00005 eV below the 512-site value. Then generate several cells of that class and compute the target property for each. Their spread shows how much the property varies from cell to cell through correlations that the objective leaves free. It does not reveal an offset common to all the cells, such as one caused by the pair sum rule; comparison with a larger cell can test for that. A strongly nonlocal property may need more pair shells or a larger cell.
